# Ballistic heat conductance of a chain with alternating masses

**Question**

I have an exercise on heat flow in layered crystals. An infinite harmonic chain has equal nearest-neighbour springs \(k\) and masses \(m, 3m, m, 3m,\dots\) I am to show that its classical ballistic thermal conductance is \(\sqrt3-1\) times that of a uniform chain with mass \(2m\) and the same springs.

I can't see where a reduction comes from. Both chains are perfectly periodic, so nothing scatters. They have the same mean mass and the same springs, hence the same sound speed. By equipartition every mode has energy \(k_BT\) in both. Is the reduction due to the slow optical phonons? And would I see this factor if I put a piece of the alternating chain between two ordinary leads?

**Answer**

Slow modes are not penalized in the way you suspect: their low speed is compensated by their high density in frequency. What counts is the total width of the allowed frequency bands, and alternating the masses changes that width even though it leaves the sound speed alone. The factor does depend on the contacts, and ordinary uniform leads give a smaller one.

Some conventions first. Atoms sit a distance \(a\) apart and move along the chain. The conductance \(G\) is the heat current divided by a small temperature difference between two reservoirs. "Ballistic" means no anharmonicity and no disorder. I also assume that each chain continues unchanged into its reservoirs, so that no wave is reflected at a contact. "Classical" means \(k_BT\gg\hbar\omega\) for every mode.

**The bands of the alternating chain**

Let even sites be light and odd sites heavy. Newton's equation is
\[
M_n\ddot u_n=k(u_{n+1}+u_{n-1}-2u_n).
\]
Insert a wave \(u_n=C_n\cos(qna-\omega t)\), with \(C_n=A\) on light sites and \(C_n=B\) on heavy ones. The two neighbours of a site add up to \(2\cos(qa)\) times the neighbour amplitude, so
\[
(2k-m\omega^2)A=2k\cos(qa)\,B,\qquad
(2k-3m\omega^2)B=2k\cos(qa)\,A. \tag{1}
\]
A nonzero solution requires the determinant to vanish:
\[
(2k-m\omega^2)(2k-3m\omega^2)=4k^2\cos^2(qa).
\]
Expanding the left side and using \(1-\cos^2=\sin^2\) gives
\[
3m^2\omega^4-8km\,\omega^2+4k^2\sin^2(qa)=0,
\]
and the quadratic formula gives
\[
\omega^2=\frac{2k}{3m}\left[2\pm\sqrt{4-3\sin^2(qa)}\right]. \tag{2}
\]
The repeat length is \(2a\), so the distinct wave numbers are \(|q|\le\pi/2a\). As \(|q|\) grows from 0 to \(\pi/2a\), \(\sin^2(qa)\) rises from 0 to 1 and the root falls from 2 to 1. The lower branch therefore rises steadily and the upper one falls steadily. With \(\Omega=\sqrt{2k/m}\), the end values are

- acoustic band: \(\omega^2\) from \(0\) to \(2k/3m\), so \(\omega\) from \(0\) to \(\Omega/\sqrt3\);
- optical band: \(\omega^2\) from \(2k/m\) to \(8k/3m\), so \(\omega\) from \(\Omega\) to \(2\Omega/\sqrt3\).

**How much heat one wave carries**

The bond between a light atom \(n\) and the heavy atom \(n+1\) exerts the force \(k(u_n-u_{n+1})\) on the latter. The power passed to the right is this force times \(\dot u_{n+1}\). With \(\theta=qna-\omega t\),
\[
u_n=A\cos\theta,\qquad \dot u_{n+1}=\omega B\sin(\theta+qa).
\]
Over a period, \(\cos\theta\,\sin(\theta+qa)\) averages to \(\tfrac12\sin(qa)\), while \(u_{n+1}\dot u_{n+1}\) averages to zero. The mean power is
\[
J=\tfrac12k\,\omega AB\sin(qa). \tag{3}
\]
Exchanging \(A\) and \(B\) leaves this unchanged, so the next bond carries the same power.

For the energy, multiply the first equation in (1) by \(A\), the second by \(B\), and add:
\[
2k(A^2+B^2)-4k\cos(qa)AB=\omega^2(mA^2+3mB^2). \tag{4}
\]
The mean kinetic energy of a two-atom cell is \(\tfrac14\omega^2(mA^2+3mB^2)\). Each of its two bonds stores on average \(\tfrac14k[A^2+B^2-2AB\cos(qa)]\). Their sum is one quarter of the left side of (4), which equals the kinetic energy. The total per cell is thus
\[
E=\tfrac12\omega^2(mA^2+3mB^2).
\]

Now differentiate (4) with respect to \(q\). The terms containing \(dA/dq\) and \(dB/dq\) cancel, because their coefficients are twice the two equations in (1). What remains is
\[
4ka\sin(qa)AB=2\omega\frac{d\omega}{dq}(mA^2+3mB^2).
\]
Solve this for \(kAB\sin(qa)\) and insert it in (3):
\[
J=\frac{\omega^2}{4a}(mA^2+3mB^2)\frac{d\omega}{dq}
=\frac{E}{2a}\,\frac{d\omega}{dq}. \tag{5}
\]
The current is the energy per length times the group velocity.

**Why the velocity drops out**

Close \(N\) cells into a ring of length \(L=2aN\). The allowed \(q\) are spaced by \(2\pi/L\). There are \(N\) of them and two branches, which accounts for all \(2N\) modes. A classical mode has mean energy \(k_BT\), so its energy per length is \(k_BT/L\), and by (5) it carries \((k_BT/L)\,d\omega/dq\). Different modes have independent phases in equilibrium, so their currents add.

In the infinite chain between two reservoirs, right-moving waves come from the hot side at \(T+\Delta T\) and left-moving waves from the cold side at \(T\). The contributions proportional to \(T\) cancel. The excess current is
\[
J_{\rm tot}=\sum_{\rm branches}\int_{d\omega/dq>0}\frac{dq}{2\pi}\,
\frac{d\omega}{dq}\,k_B\Delta T
=\frac{k_B\Delta T}{2\pi}\sum_{\rm branches}\int d\omega .
\]
On each branch the right-movers cover the band once. If \(W\) is the sum of the band widths, gaps excluded,
\[
G=\frac{k_BW}{2\pi}. \tag{6}
\]
A flat branch does carry little heat, but because it is narrow in frequency. Per unit of frequency it carries as much as a steep one.

**The ratio**

The uniform chain has \(2m\omega^2=2k[1-\cos(qa)]\), with \(|q|\le\pi/a\). Its single band runs from 0 to \(\sqrt{4k/2m}=\Omega\), so \(W_{\rm uni}=\Omega\). For the alternating chain,
\[
W_{\rm alt}=\frac{\Omega}{\sqrt3}+\left(\frac{2\Omega}{\sqrt3}-\Omega\right)
=(\sqrt3-1)\,\Omega .
\]
Dividing, by (6),
\[
\boxed{\frac{G_{\rm alt}}{G_{\rm uni}}=\sqrt3-1\approx0.732}
\]

Relative to the uniform band, the gap removes \(1-1/\sqrt3=0.423\) of the width, and the raised top of the spectrum returns \(2/\sqrt3-1=0.155\). The gap wins.

A direct calculation supports the step from modes to conductance. Take 400 atoms in thermal equilibrium, with the far end free and the near end tied by a spring to an atom held at rest. Release that atom as the first of 300 atoms at rest at zero temperature, and solve Newton's equations for the mean current through the junction. Averaged with a smooth weight (a Hann window) over times from 150 to 500 \(\sqrt{m/k}\), before echoes from the far ends matter, the current per unit temperature difference is \(0.2251\,k_B\sqrt{k/m}\) for the uniform chain and \(0.1648\,k_B\sqrt{k/m}\) for the alternating one. Equation (6) gives the same two numbers to these digits. The last digit depends on the boundary: with the far hot end fixed instead of free, both values come out about 0.0005 lower, a finite-size effect.

**Other mass ratios**

Keep the mean mass \(M\) and the springs fixed, and let the masses be \(M(1-\delta)\) and \(M(1+\delta)\). For masses \(m_1<m_2\), the same determinant puts the band edges at \(\omega^2=0\), \(2k/m_2\), \(2k/m_1\) and \(2k(1/m_1+1/m_2)\). Dividing the total width by the uniform value \(\sqrt{4k/M}\) gives
\[
R(\delta)=\frac12\left[\sqrt{\frac{2}{1+\delta}}
+\frac{2}{\sqrt{1-\delta^2}}-\sqrt{\frac{2}{1-\delta}}\right].
\]
Your case is \(\delta=\tfrac12\): the bracket is \(2/\sqrt3+4/\sqrt3-2\), and half of it is \(\sqrt3-1\).

For small \(\delta\), \(R\approx1-\delta/\sqrt2\). The loss is linear because the gap opens linearly, whereas the top of the spectrum rises only as \(\delta^2\). For \(\delta\to1\) the last two terms cancel and \(R\to\tfrac12\): the light atoms become massless links, and the heavy atoms form a chain of mass \(2M\) with springs \(k/2\).

**What temperature does**

At low temperature the two chains do conduct equally, though equal sound speeds are not the reason. Quantum mechanically, the \(k_B\) per mode is replaced by \(k_B\,p(x)\), where
\[
p(x)=\frac{x^2e^x}{(e^x-1)^2},\qquad x=\frac{\hbar\omega}{k_BT},
\]
the temperature derivative of the Planck energy. When \(k_BT\) is far below the acoustic band top, the integral may be extended to infinity. Integration by parts gives
\[
\int_0^\infty p\,dx=2\int_0^\infty\frac{x\,dx}{e^x-1}=\frac{\pi^2}{3},
\qquad G\to\frac{\pi^2k_B^2T}{3h}
\]
for both chains. The ratio tends to 1, because neither the masses nor the springs survive in this limit.

At high temperature \(p\approx1-x^2/12\), so the first correction involves \(\int\omega^2d\omega\) over the bands. This is \(\Omega^3/3\) for the uniform chain and
\[
\frac{\Omega^3}{3}\left[\frac{1}{3\sqrt3}+\frac{8}{3\sqrt3}-1\right]
=(\sqrt3-1)\frac{\Omega^3}{3}
\]
for the alternating one. Both conductances therefore fall by the same fraction at order \(1/T^2\). The ratio first changes at order \(1/T^4\), which makes the classical value good well below the temperature where each conductance is classical. This exact cancellation is special to the mass ratio 3; for a general mass ratio the conductance ratio already changes at order \(1/T^2\).

**Numbers**

Take \(m=25\) u, \(3m=75\) u, \(k=80\) N/m and \(a=0.14\) nm. These are round values that set the scale for a crystal such as AlAs, whose Al and As planes alternate along a cube axis. They do not reproduce its spectrum: the longitudinal optical band of AlAs is much narrower than the one found here. The chosen values give \(\Omega=\sqrt{2k/m}=6.21\times10^{13}\) rad/s, or 9.88 THz after division by \(2\pi\). The acoustic band ends at 5.71 THz, and the optical band runs from 9.88 to 11.41 THz.

In ordinary frequency, (6) reads \(G=k_B\times\)(total width):
\[
G_{\rm uni}=k_B(9.88\ {\rm THz})=136\ {\rm pW/K},
\]
\[
G_{\rm alt}=k_B(5.71+11.41-9.88)\ {\rm THz}=100\ {\rm pW/K}.
\]
Of the latter, 79 pW/K is acoustic and 21 pW/K optical. These are values per chain.

The top optical frequency corresponds to \(\hbar\omega/k_B=548\) K, so room temperature is not truly classical. With quantum statistics at 300 K the conductances are 128 and 94 pW/K, about 6% below the classical values, but their ratio is 0.734. That is the cancellation found above. At 400 K the ratio is 0.733, at 100 K it is 0.80, at 50 K 0.95, and at 20 K it is 1.00.

**Ordinary leads**

Now put a finite alternating segment between uniform leads of mass \(2m\). These leads carry no waves above \(\Omega\), where the whole optical band lies. If \(\mathcal T(\omega)\le1\) is the fraction of energy transmitted, the classical ratio to the uninterrupted uniform chain becomes
\[
\frac{G_{\rm seg}}{G_{\rm uni}}=\frac1\Omega\int_0^\Omega\mathcal T(\omega)\,d\omega .
\]
For a segment long enough that tunnelling through the gap is negligible, this cannot exceed \(1/\sqrt3=0.577\). For 70 atoms, 9.8 nm long, the calculated ratio is 0.535. The remaining shortfall is reflection of acoustic waves at the ends of the segment. So \(\sqrt3-1\) belongs to matched leads, and a measurement between uniform leads of mass \(2m\) would not show it.

**Three dimensions**

In a crystal, waves also run along the planes. A simple estimate keeps one displacement per atom and ties each atom to four neighbours in its own plane by springs \(k/2\). For phases \(\phi_x,\phi_y\) between in-plane neighbours, this adds the stiffness
\[
\kappa=k(2-\cos\phi_x-\cos\phi_y)
\]
to every atom. Each pair of phases acts as a separate chain in which \(2k\) on the left sides of (1) becomes \(S=2k+\kappa\). The band edges follow from \(\cos(qa)=0\) and \(\cos^2(qa)=1\):
\[
m\omega^2=\frac S3,\quad S,\quad \frac{2S\pm\sqrt{S^2+12k^2}}{3}.
\]
For \(\kappa\gg k\), expanding the roots gives a total width of \((\sqrt3+1)k^2/(\sqrt m\,\kappa^{3/2})\). The uniform width is
\[
\sqrt{\frac{4k+\kappa}{2m}}-\sqrt{\frac{\kappa}{2m}}\approx k\sqrt{\frac{2}{m\kappa}} .
\]
Their ratio falls as \(k/\kappa\). In this model \(\kappa\) reaches only \(4k\), so the limit shows the trend and not the actual values. Physically, at large \(\kappa\) unlike planes have different natural frequencies and exchange energy poorly, while equal planes stay in resonance. Averaging the widths over all phases gives a conductance ratio of 0.46 instead of 0.73. This value belongs to the chosen in-plane springs; weaker ones bring it back towards 0.73. In a lattice whose bonds all run between planes, the extra reduction depends on how those bonds are arranged, and the average has to be worked out anew.

**How this compares with real AlAs**

With the actual masses, 26.98 and 74.92 u, the single-chain ratio is 0.745, a small change. This number, like the optical speed used next, still rests on the optical band of the model, which is much wider than that of AlAs; it is not a value for AlAs. Scattering matters more. Over 10 nm, suppose that each branch is reduced by \(1/(1+L/\lambda)\), with a rough acoustic backscattering length \(\lambda=100\) nm. For the optical branch of the model, a mean speed of 856 m/s and a rough lifetime of 5 ps give \(\lambda=4.3\) nm if every scattering event turns the wave back. If the new direction is random, \(\lambda\) is twice as long and the loss is smaller. With the shorter length, the factors are 0.91 and 0.30. Applying the acoustic factor to the uniform chain as well,
\[
\frac{0.91\times78.8+0.30\times21.1}{0.91\times136.4}\approx0.63 .
\]
Of the single-chain effects sized here with classical statistics, unmatched leads shift the ratio most, followed by scattering. The in-plane estimate is left out of this ranking, because AlAs has no nearest-neighbour bonds within a plane. Each was estimated separately, so the shifts should not be combined. The model also omits longer-range forces, the electric fields of polar vibrations and the coupling between polarizations. The uniform 50 u crystal is a reference for comparison, not a material one could substitute for AlAs. Nor does the factor describe a grown superlattice whose layers are many planes thick: that has a longer period and a different set of gaps, and (6) would have to be evaluated with its own bands.

The values quoted here are collected in the numerical output below.

## Calculated quantities

```
sqrt(3) - 1: 0.73205
ratio from ring band widths: 0.73205
ratio from Newton's equations: 0.7320
Newton G, units k_B*sqrt(k/m):
  uniform 0.22508, alternating 0.16477
Band formula G, same units:
  uniform 0.22508, alternating 0.16477
gap loss / Omega: 0.4226
raised-top gain / Omega: 0.1547
light mass m: 25 u; heavy: 75 u
uniform mass: 50 u
spring constant: 80 N/m
plane spacing: 0.14 nm
Omega: 6.2082e+13 rad/s
uniform top: 9.881 THz
acoustic top: 5.705 THz
optical bottom: 9.881 THz
optical top: 11.409 THz
sound speed, both: 4346 m/s
hbar*w/k_B at optical top: 548 K
classical G uniform: 136.42 pW/K
classical G alternating: 99.86 pW/K
  acoustic part: 78.76 pW/K
  optical part: 21.10 pW/K
Quantum G (pW/K): uniform, alternating, ratio
  20 K: 18.93, 18.93, 0.9999
  50 K: 47.20, 44.81, 0.9494
  100 K: 86.06, 68.79, 0.7994
  300 K: 127.61, 93.65, 0.7338
  400 K: 131.31, 96.20, 0.7326
Al, As masses: 26.98, 74.92 u
ratio with Al, As masses: 0.7447
segment: 70 atoms, 9.8 nm
ratio with uniform leads: 0.5349
acoustic-only bound 1/sqrt(3): 0.5774
in-plane spring / k: 0.5
ratio with transverse waves: 0.458
scattering: length 10 nm
  rough acoustic path: 100 nm
  rough optical lifetime: 5 ps
  mean optical speed: 856 m/s
  optical path: 4.3 nm
  factors: acoustic 0.91, optical 0.30
  ratio with scattering: 0.63
```
